\section*{Berglund Integration and C–ψs Trap Density with Error Propagation}

\section{Trap density from a reconstructed surface potential}

\subsection{The failure to be avoided}

Consider a silicon carbide capacitor with a 50 nm oxide whose trap density, thermally averaged around 0.2 eV below the conduction band, is $16.1\times10^{11}$ cm$^{-2}$eV$^{-1}$. Comparing its quasi-static and 1 MHz capacitances gives less than $0.01\times10^{11}$ there, because the traps follow the 1 MHz signal. Comparing the quasi-static curve with a calculated depletion capacitance removes that fault but requires the surface potential. If the potential is too high by one thermal voltage, 26 mV, the result is $9.4\times10^{11}$. If the potential is integrated from a fixed value in accumulation, an oxide capacitance 1\% too large displaces it by $-70$ mV at flat band. The integration constant must therefore be found from the data, and its dependence on the oxide capacitance must be kept in the error estimate.

\subsection{The potential from the charge}

The semiconductor is n-type, uniformly doped with $N$ fully ionised donors, without holes, and its electrons obey Boltzmann statistics. Charges and capacitances are per unit area. The surface potential $\psi$ is measured from the neutral bulk and is positive in accumulation; $v_T=kT/q$ and $u=\psi/v_T$. Let $Q_G=-(Q_{sc}+Q_{it})$ be the gate charge balancing semiconductor and interface-trap charge. Fixed oxide charge and the work-function difference enter a constant $V_c$:
\begin{equation}
V=V_c+\psi+V_{ox},\qquad V_{ox}=Q_G/C_{ox}.
\label{loop}
\end{equation}
Differentiate along the sweep and insert $dQ_G=C\,dV$, where $C$ is the quasi-static capacitance:
\begin{equation}
dV=d\psi+\frac{C}{C_{ox}}dV
\quad\Longrightarrow\quad
\psi(V)=A+\phi(V),\quad
\phi(V)=\int_{V_0}^{V}\left(1-\frac{C}{C_{ox}}\right)dV'.
\label{berglund}
\end{equation}
This is Berglund's integral. It does not require trap equilibrium, but $C$ must contain all the charge that moves during the sweep, leakage must be absent, and charge deeper in the oxide must not change.

The charge flowing per change of $\psi$ defines $C_S=dQ_G/d\psi$. Since $d\psi=(1-C/C_{ox})dV$,
\begin{equation}
C_S=\frac{C}{1-C/C_{ox}},\qquad
\frac1{C_S}=\frac1C-\frac1{C_{ox}} .
\label{series}
\end{equation}
It is the sum of a depletion part $C_D=-dQ_{sc}/d\psi$ and a trap part $C_{it}=-dQ_{it}/d\psi$.

\subsection{The depletion capacitance and the anchor}

With $x$ pointing into the semiconductor, the charge density $qN(1-e^u)$ gives
$\psi''=(qN/\epsilon_s)(e^u-1)$. Multiply by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$:
\begin{equation}
\tfrac12(\psi')^2=\frac{qNv_T}{\epsilon_s}(e^u-u-1).
\end{equation}
Gauss's law gives $Q_{sc}=\epsilon_s\psi'(0)$, positive in depletion. Thus
\begin{equation}
Q_{sc}^2=2\epsilon_sqNv_T(e^u-u-1),\qquad
C_D=\frac{\epsilon_sqN|e^u-1|}{|Q_{sc}|},
\label{cd}
\end{equation}
the second result following from $2Q_{sc}\,dQ_{sc}/d\psi=2\epsilon_sqN(e^u-1)$. Near flat band $e^u-u-1\simeq u^2/2$, so $C_D$ tends to the finite value $\sqrt{\epsilon_sqN/v_T}$.

In deep depletion $e^u$ can be dropped. Then $Q_{sc}^2=2\epsilon_sqN(-\psi-v_T)$ and $C_D=\epsilon_sqN/Q_{sc}$, hence
\begin{equation}
\frac1{C_D^2}=\frac{Q_{sc}^2}{(\epsilon_sqN)^2}
=\frac{2(-\psi-v_T)}{q\epsilon_sN}.
\label{anchor}
\end{equation}
The extrapolated line reaches zero at $\psi=-v_T$, not at zero potential. The shift comes from the electrons that penetrate the edge of the depletion layer. Direct numerical integration of Poisson's equation gives the intercept as $-1.0000\,v_T$.

In deep depletion hardly any electrons are available for capture, so the traps do not follow the high-frequency signal. Put $y=(1/C_{HF}-1/C_{ox})^2=1/C_D^2$ and $\psi=A+\phi$ into \eqref{anchor}, and solve for $\phi$:
\begin{equation}
\phi=\phi_0+s y,\qquad
s=-\frac{q\epsilon_sN}{2},\qquad \phi_0=-A-v_T .
\label{fit}
\end{equation}
A straight-line fit of $\phi$ against $y$ gives $N=-2s/(q\epsilon_s)$ and $A=-v_T-\phi_0$.

\subsection{The algorithm and what it returns}

\begin{enumerate}
\item Sweep from accumulation to deep depletion. Form $\phi$ by the trapezoidal rule, $\phi_{i+1}=\phi_i+\frac12(V_{i+1}-V_i)[2-(C_i+C_{i+1})/C_{ox}]$.
\item Fit \eqref{fit} in deep depletion; obtain $N$, $A$ and $\psi=A+\phi$.
\item Obtain $C_S$ from \eqref{series} and $C_D(\psi)$ from \eqref{cd}.
\item Assign to each point
\begin{equation}
D=\frac{C_S-C_D(\psi)}{q},\qquad
\Delta=v_T\ln\frac{N_c}{N}-\psi .
\label{density}
\end{equation}
\end{enumerate}
Here $\Delta$ is the numerical value in eV of $E_c-E_F$ at the surface; its bulk part follows from $N=N_ce^{-(E_c-E_F)/kT}$. With $C_S-C_D$ in F/cm$^2$ and $q$ in C, $D$ is per cm$^2$ and eV.

For traps in equilibrium, a level of depth $\Delta'$ has occupancy $f=1/[1+e^{(\Delta-\Delta')/v_T}]$. Because $d\Delta/d\psi=-1$, $df/d\psi=f(1-f)/v_T$, and
\begin{equation}
\frac{C_{it}}q=\int D_{\rm true}(\Delta')\frac{f(1-f)}{v_T}\,d\Delta' .
\end{equation}
The method returns this thermal average. For a tail $D_{\rm true}\propto e^{-\Delta'/E_0}$, with $E_0$ in eV, let $z=(\Delta'-\Delta)/v_T$ and $b=v_T/E_0<1$. Since $e^{-z}=(1-f)/f$ and $df=f(1-f)dz$, the average is the local density multiplied by
\begin{equation}
\int_0^1\left(\frac{1-f}{f}\right)^b df
=\Gamma(1+b)\Gamma(1-b)=\frac{\pi b}{\sin\pi b},
\end{equation}
if the tail is continued beyond the band edge. The factor tends to one for a slowly varying density. It diverges as $b\to1$, where the band edge can no longer be ignored.

\subsection{Propagation of the two errors}

Let the assumed oxide capacitance be $C_{ox}(1+\eta)$. To first order its reciprocal is $(1-\eta)/C_{ox}$, so \eqref{berglund} gives
\begin{equation}
\delta\phi=\frac{\eta}{C_{ox}}\int_{V_0}^{V}C\,dV'
=\eta\,[V_{ox}(V)-V_{ox}(V_0)].
\label{held}
\end{equation}
If $A$ is held at its value in accumulation, this is the whole error of $\psi$. If $A$ is refitted, $y$ changes as well. From $\delta(1/C_{HF}-1/C_{ox})=\eta/C_{ox}$,
\begin{equation}
\delta y=\frac{2\eta}{C_{ox}C_D},\qquad
-s\,\delta y=\eta\frac{q\epsilon_sN}{C_{ox}C_D}
=\eta\frac{Q_{sc}}{C_{ox}} .
\end{equation}
Suppose the trap charge has the constant value $Q_{dep}$ in the fit window. There $V_{ox}=-(Q_{sc}+Q_{dep})/C_{ox}$, and
\begin{align}
(\phi+\delta\phi)-s(y+\delta y)
&=\phi_0+\eta\left[V_{ox}(V)-V_{ox}(V_0)+\frac{Q_{sc}}{C_{ox}}\right]\nonumber\\
&=\phi_0-\eta\left[V_{ox}(V_0)+\frac{Q_{dep}}{C_{ox}}\right].
\end{align}
The right side does not depend on $V$. The slope, and with it $N$, is unchanged, while $\delta A=-\delta\phi_0=\eta[V_{ox}(V_0)+Q_{dep}/C_{ox}]$. Adding $\delta\phi$ removes the starting voltage:
\begin{equation}
\delta\psi=\eta L,\qquad
L=V_{ox}+\frac{Q_{dep}}{C_{ox}}
=-\frac{Q_{sc}+Q_{it}-Q_{dep}}{C_{ox}} .
\label{lever}
\end{equation}
At flat band $Q_{sc}=0$, so $L$ is the oxide voltage of the electrons that the traps release between flat band and deep depletion. Without such traps, the first-order potential error vanishes there.

The length of this lever can be measured. In the window, \eqref{loop} reads
\begin{equation}
V-\psi=\left(V_c-\frac{Q_{dep}}{C_{ox}}\right)
-\frac{q\epsilon_sN}{C_{ox}}\sqrt y .
\end{equation}
If $V_i$ is the intercept of $V-\psi$ against $\sqrt y$, then $L=V-\psi-V_i$ at any gate voltage.

Now add an independent error $a$ of the integration constant, with $N$ held fixed, so that $\delta\psi=\eta L+a$. A point labelled $\psi$ really has potential $\psi-\delta\psi$. In addition, $\delta(1/C_S)=\eta/C_{ox}$ means $\delta C_S=-\eta C_S^2/C_{ox}$. The capacitance assigned to the label is therefore
\begin{equation}
C_S(\psi-\delta\psi)-\eta\frac{C_S^2}{C_{ox}}
\simeq C_S-C_S'\,\delta\psi-\eta\frac{C_S^2}{C_{ox}},
\qquad C_S'=\frac{dC_S}{d\psi}.
\end{equation}
The subtracted $C_D$ is evaluated at the label and does not change. At fixed energy,
\begin{equation}
\delta D=-\frac1q\left[
\left(\frac{C_S^2}{C_{ox}}+C_S'L\right)\eta+C_S'a\right].
\label{error}
\end{equation}
For independent standard errors $\sigma_\eta$ and $\sigma_a$,
\begin{equation}
\sigma_D=\frac1q\sqrt{
\left(\frac{C_S^2}{C_{ox}}+C_S'L\right)^2\sigma_\eta^2
+(C_S')^2\sigma_a^2}.
\label{sigma}
\end{equation}
The two oxide terms have one cause and must be added with their signs before squaring. The expansion requires $|\eta|C_S/C_{ox}\ll1$ and a $\delta\psi$ over which $C_S$ is nearly linear.

A wrong electrode area is a different case. If it multiplies $C$, $C_{HF}$ and $C_{ox}$ all by $1+g$, $\phi$ is unchanged and $y$ is divided by $(1+g)^2$. The fit then gives $N(1+g)^2$ and the same $A$. Since $C_D\propto\sqrt N$ at fixed $\psi$, both $C_S$ and $C_D$, and hence $D$, are multiplied by $1+g$. The energy label moves by $-2v_T\ln(1+g)$. There is no amplification by $C_S/C_{ox}$.

Noise in $C_{HF}$ is one source of $a$. For $n$ window points the fitted intercept has weights
$w_i=1/n-\bar y(y_i-\bar y)/\sum_j(y_j-\bar y)^2$. A relative error $r_i$ of $C_{HF,i}$ gives $\delta y_i=-2\sqrt{y_i}\,r_i/C_{HF,i}$ and shifts the intercept by $-s\sum_iw_i\delta y_i$. For independent $r_i$ of standard deviation $\sigma_r$,
\begin{equation}
\sigma_a=2|s|\sigma_r
\left[\sum_i\left(\frac{w_i\sqrt{y_i}}{C_{HF,i}}\right)^2\right]^{1/2}.
\end{equation}

\subsection{A silicon carbide capacitor}

The example uses rough parameters of a nitrided 4H-SiC capacitor at 300 K: $C_{ox}=69.06$ nF/cm$^2$, $N=10^{16}$ cm$^{-3}$, $N_c=1.7\times10^{19}$ cm$^{-3}$ and relative permittivities 9.7 and 3.9. The value 9.7 applies perpendicular to the $c$ axis; along $c$, the field direction on the (0001) face, it is 10.0 to 10.3. The fit returns only the product $\epsilon_sN$, which also fixes $C_D(\psi)$, so this choice affects only the energy label, by up to about 1.5 mV. The assumed trap density is $10^{11}+10^{13}e^{-\Delta/0.10}$ cm$^{-2}$eV$^{-1}$. Traps have capture cross-section $10^{-15}$ cm$^2$ and electron velocity $2\times10^7$ cm/s. Synthetic curves were computed by following capture and emission at 600 levels during a sweep from 8 to $-6$ V at 0.1 V/s. The reconstruction received capacitances every 0.05 V and was fitted from $-5.95$ to $-3.05$ V. It recovered $N=1.000\times10^{16}$ cm$^{-3}$, and its potential differed from the simulated one by at most 0.09 mV over the range used for $D$.

Densities below are in $10^{11}$ cm$^{-2}$eV$^{-1}$. The column $\langle D\rangle$ is the thermal average of the assumed density, $D_{HL}$ the high--low result, and $\sigma_D$ follows from \eqref{sigma} with $\sigma_\eta=0.5\%$ and $\sigma_a=5$ mV.
\begin{center}
\begin{tabular}{ccccc}
$\Delta$ (eV)&$\langle D\rangle$&$D$&$D_{HL}$&$\sigma_D$\\
0.2&16.09&16.09&$<0.01$&2.28\\
0.3&6.57&6.58&1.90&0.46\\
0.4&3.05&3.05&2.93&0.16\\
0.5&1.75&1.75&1.75&0.07\\
0.6&1.28&1.24&1.24&0.04
\end{tabular}
\end{center}
At 0.2 eV the local density is 14.5, of which 13.53 belongs to the tail. The thermal factor 1.119 on the tail gives $13.53\times1.119+1=16.14$; ending the tail at the band edge lowers this slightly, to 16.09. The high--low method fails there because the capture rate, $10^{-15}\times2\times10^7\times1.7\times10^{19}e^{-0.2/0.02585}\simeq1.5\times10^8$ s$^{-1}$, exceeds the angular frequency $6.3\times10^6$ s$^{-1}$.

The 3\% deficit at 0.6 eV has the size expected from delayed emission. The emission rate is about 28 s$^{-1}$. The relaxation rate at the Fermi level is twice this, and $\psi$ moves at about 0.053 V/s, so the occupancy lags by about 0.93 mV. This lag grows by a factor $e$ per $v_T$ of depth, which slows the emptying front by roughly $0.93/25.85\simeq3.6\%$. This is a leading-order estimate, not a separate test.

The error at 0.2 eV follows from $C_S=467.2$ nF/cm$^2$, $C_S'=4954$ nF/(cm$^2$V) and $L=0.450$ V:
\begin{align}
C_S^2/C_{ox}&=467.2^2/69.06=3161\ {\rm nF/cm^2},\nonumber\\
C_S'L&=4954\times0.450=2229\ {\rm nF/cm^2},\nonumber\\
\delta D_\eta&=-\frac{0.005\times5390\times10^{-9}}{1.602\times10^{-19}}
=-1.68\times10^{11},\nonumber\\
\delta D_a&=-\frac{0.005\times4954\times10^{-9}}{1.602\times10^{-19}}
=-1.55\times10^{11},
\end{align}
the last two in cm$^{-2}$eV$^{-1}$. In quadrature they give $2.28\times10^{11}$, or 14\% of $D$. At 0.6 eV, $L=-0.432$ V; the oxide terms are 56.2 and $-52.2$ nF/cm$^2$ and nearly cancel. The error of $A$ then dominates, and the total is 3\%. As a test of \eqref{sigma}, 1500 reconstructions with independent Gaussian errors gave standard deviations within 5\% of the formula at all five depths.

For $\eta=1\%$, refitting $A$ changes the flat-band potential by 5.05 mV and $N$ by 0.002\%. The lever there is 0.504 V, against 0.518 V from the $2.23\times10^{11}$ cm$^{-2}$ electrons released by traps. The small difference is consistent with slow emission continuing inside the fit window, which the derivation neglects. With $A$ held, \eqref{held} applies: between 7.95 V and flat band at 0.683 V the oxide voltage changes by $0.683-(7.95-0.196)=-7.07$ V, and the potential by about $-70$ mV.

Random noise of 0.1\% in $C_{HF}$ gives $\sigma_a=4.7$ mV by the formula and 4.5 mV in 800 repeated fits, so the chosen 5 mV corresponds to quite precise data. The accompanying scatter of $N$ is 0.15\%. Since raising $N$ by 1\% with $A$ held lowers $D$ at 0.2 eV by $0.10\times10^{11}$, neglecting that scatter in \eqref{sigma} is justified here.

\subsection{Real capacitors and the usable range}

A density near $10^{12}$ cm$^{-2}$eV$^{-1}$ close to the conduction band is a plausible order for nitrided 4H-SiC, but it varies with processing, and a single capture cross-section is a simplification. One critical input is $C_{ox}$. At 8 V, the finite capacitance of the accumulation layer leaves the total capacitance about 1\% below $C_{ox}$ in a classical calculation without traps (0.9\% with Boltzmann and 1.1\% with Fermi statistics); a separate one-subband estimate of electron confinement gives 2.2\%. These estimates overlap and should not simply be added. Using the accumulation maximum as $C_{ox}$ thus means $\eta$ of about $-1$ to $-2\%$. Repeating the reconstruction of the simulated sweep with these errors raises $D$ at 0.2 eV by about 25\% and 60\%, respectively. The linear formula \eqref{error} gives only about 20\% and 40\%, so errors of this size call for a repeated reconstruction. The accumulation region has no other influence on the result below flat band, since $A$ is fixed in depletion.

Two further assumptions also matter. First, the quasi-static and high-frequency capacitances must share one calibration: a quasi-static gain 1\% too high, with $C_{HF}$ and $C_{ox}$ correct, raises $D$ at 0.2 eV by about 45\%. Second, the doping must be uniform from the surface to the depletion edge reached in the fit window. If a surface layer of thickness $d$, thinner than the depletion layer throughout the window, has its doping raised by a fraction $g$, the extrapolated line shifts and the reconstructed potential is too high by $gqNd^2/(2\epsilon_s)$. For $g=2\%$ and $d=0.25$ $\mu$m this is 12 mV, more than twice the 5 mV assumed for $\sigma_a$; $D$ at 0.2 eV then comes out about 20\% too low.

Real interfaces are also laterally non-uniform. Parallel patches with a Gaussian flat-band spread of 0.1 V lower the extracted $D$ by 5\% at 0.2 eV. At 0.6 eV they lower it by a few per cent in this sweep, where emission is already delayed, but raise it by about 2\% if the traps stay in equilibrium; the sign there is not general. Incomplete ionisation, with donor levels at 0.06 and 0.12 eV, has two effects at 0.2 eV. The altered depletion capacitance, calculated without traps, adds a false density of $-0.04\times10^{11}$, about 0.2\% of $D$. In addition the bulk electron density is only $0.943N$, so the label $\Delta$ is too small by $v_T\ln(1/0.943)\simeq1.5$ mV; on a tail falling as $e^{-\Delta/0.10}$ this lowers $D$ at a given label by about 1.4\%. Tunnelling is negligible at the starting field of 1.6 MV/cm; in a Fowler--Nordheim estimate it reaches 1\% of the displacement current at 4.8 MV/cm.

The sweep time limits the depth. A level emitting at rate $e_n=\sigma v N_ce^{-\Delta/v_T}$ is half empty after $t=\ln2/e_n$, so
\begin{equation}
\Delta_{\max}=v_T\ln\frac{\sigma vN_ct}{\ln2}.
\end{equation}
For the 66.8 s after flat band this is 0.805 eV; the simulated occupancy reaches one half at 0.798 eV. Deeper traps remain mostly filled and are invisible, although the potential is still correct. Equilibrium densities end earlier, as the deficit at 0.6 eV shows. With the same time and cross-section, and with $N_c\propto T^{3/2}$ and $v\propto T^{1/2}$, the formula gives 1.24 eV at 450 K. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
oxide 50 nm, Cox = 69.06 nF/cm2
T = 300 K, kT/q = 25.85 mV
relative permittivities: SiC 9.7, oxide 3.9
doping 1.0e+16 cm^-3, Nc 1.7e+19 cm^-3
bulk Ec-EF = 0.1923 eV
capture: 1e-15 cm2, velocity 2e+07 cm/s
trap tail 1e+13 /cm2/eV, E0 0.10 eV
trap floor 1e+11 /cm2/eV, thermal factor 1.1190
sweep 8 to -6 V at 0.1 V/s; HF 1e+06 Hz
sampling step 0.05 V; fit -5.95 to -3.05 V
Poisson intercept = -1.0000 kT/q
fitted N = 1.0000e+16 cm^-3, A = 0.1958 V at 7.95 V
largest psi error = 0.086 mV
flat-band gate voltage = 0.683 V
Trap densities in 1e11 /cm2/eV: model, thermal mean, C-psi_s, high-low
 depth 0.2 eV: 14.534, 16.085, 16.091, 0.003
 depth 0.3 eV: 5.979, 6.570, 6.576, 1.901
 depth 0.4 eV: 2.832, 3.050, 3.052, 2.925
 depth 0.5 eV: 1.674, 1.754, 1.754, 1.751
 depth 0.6 eV: 1.248, 1.277, 1.240, 1.240
C_S, C_D (nF/cm2); C_S' (nF/cm2/V); L (V)
 depth 0.2 eV: 467.23, 209.42; 4954.1; 0.4499
 depth 0.3 eV: 195.39, 90.04; 1376.4; 0.0117
 depth 0.4 eV: 110.39, 61.49; 497.0; -0.1994
 depth 0.5 eV: 77.51, 49.41; 209.2; -0.3320
 depth 0.6 eV: 62.32, 42.45; 120.8; -0.4322
standard errors: Cox 0.5 %, A 5 mV
D errors in 1e11 /cm2/eV: +1 sd Cox, +1 sd A, total, random draws
 depth 0.2 eV: -1.6820, -1.5461, 2.2846, 2.3900
 depth 0.3 eV: -0.1775, -0.4295, 0.4648, 0.4777
 depth 0.4 eV: -0.0241, -0.1551, 0.1570, 0.1598
 depth 0.5 eV: -0.0055, -0.0653, 0.0655, 0.0664
 depth 0.6 eV: -0.0013, -0.0377, 0.0377, 0.0382
+1 % Cox, flat-band psi shift: refitted A 5.05 mV
+1 % Cox, flat-band psi shift: held A -70.01 mV
+1 % Cox, fitted doping change = 0.0021 %
traps emptied after flat band = 2.232e+11 cm^-2
L at flat band = 0.5043 V, from traps 0.5178 V
HF noise 0.1 %: sd of A 4.70 mV (formula)
same by draws: A 4.51 mV, N 0.146 %
anchor at psi=0: D(0.2, 0.3 eV) = 9.403e+11, 4.643e+11 /cm2/eV
N +1 %: D(0.2 eV) changes -1.03e+10 /cm2/eV
donors 0.06, 0.12 eV: n/N = 0.9428
incomplete ionisation anchor = -25.93 mV
its false D(0.2, 0.3 eV) = -3.60e+09, -3.07e+07 /cm2/eV
flat-band spread 0.1 V: D(0.2 eV) changes -5.39 %
same spread: D(0.6 eV) changes -3.33 %
C below Cox at 7.95 V: simulated 0.88 %
C below Cox at 8.00 V: Fermi statistics 1.10 %
confinement: centroid 2.72 nm, Cox shortfall 2.18 %
start oxide field 1.56 MV/cm, log10(J_FN/(A/cm2)) -48.1
displacement current 6.91e-09 A/cm2; 1 % leak at 4.83 MV/cm
emission in 66.8 s reaches 0.805 eV (simulated 0.798 eV)
same time at 450 K reaches 1.238 eV
\end{verbatim}
